# Spin-orbit anisotropy of one electron in a degenerate xz-yz doublet: verification in Python

```python
"""
Result under test: one electron, spin held along n by exchange, in a degenerate
xz-yz doublet has the first-order spin-orbit energy
    E(theta) = -(soc/2) |cos(theta)|,
so its anisotropy energy E(90 deg) - E(0) is soc/2, with a cusp in the plane.
Symbols: theta, phi = polar angles of n (z is the interface normal);
soc = spin-orbit energy in soc * L.S (L, S in units of hbar);
exch = energy cost of reversing the spin against the exchange field;
gap = height of the xy, x2-y2 and z2 levels above the doublet;
split = static splitting of xz and yz. All energies are in eV inside the code.
The reference side diagonalizes the full ten-state d-shell Hamiltonian.
"""
import numpy as np
from scipy import constants as const

# A d function is r^T Q r with Q symmetric and traceless.
# Order of orbitals: xz, yz, xy, x2-y2, z2.
Q = np.zeros((5, 3, 3))
for index, (i, j) in enumerate([(0, 2), (1, 2), (0, 1)]):
    Q[index, i, j] = Q[index, j, i] = 1 / np.sqrt(2)
Q[3] = np.diag([1, -1, 0]) / np.sqrt(2)
Q[4] = np.diag([-1, -1, 2]) / np.sqrt(6)

# L = -i r x grad turns Q into -i (eps Q - Q eps).
eps = np.zeros((3, 3, 3))
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    eps[i, j, k], eps[i, k, j] = 1, -1
L = np.array([[[-1j * np.trace(Q[a] @ (eps[k] @ Q[b] - Q[b] @ eps[k]))
                for b in range(5)] for a in range(5)] for k in range(3)])
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
LS2 = sum(np.kron(L[k], pauli[k]) for k in range(3))
Lz_full = np.kron(L[2], np.eye(2))


def hamiltonian(deg, soc, gap, exch, split=0.0, phi=0.0):
    t = np.radians(deg)
    n = [np.sin(t) * np.cos(phi), np.sin(t) * np.sin(phi), np.cos(t)]
    spin_n = sum(n[k] * pauli[k] for k in range(3))
    orbital = np.diag([split / 2, -split / 2, gap, gap, gap])
    return (np.kron(orbital, np.eye(2)) + soc / 2 * LS2
            + exch / 2 * np.kron(np.eye(5), np.eye(2) - spin_n))


def levels(*args, **kw):
    return np.linalg.eigvalsh(hamiltonian(*args, **kw))


def anisotropy(soc, gap, exch, split=0.0, count=1):
    return (levels(90, soc, gap, exch, split)[:count].sum()
            - levels(0, soc, gap, exch, split)[:count].sum())


def orbital_moment(deg, soc, gap, exch):
    v = np.linalg.eigh(hamiltonian(deg, soc, gap, exch))[1][:, 0]
    return (v.conj() @ Lz_full @ v).real


def power_of_soc(soc, *args, **kw):
    return np.log2(abs(anisotropy(2 * soc, *args, **kw)
                       / anisotropy(soc, *args, **kw)))


def first_order(deg, soc):
    return -soc / 2 * abs(np.cos(np.radians(deg)))


def split_anisotropy(soc, split):
    return (np.sqrt(split**2 + soc**2) - split) / 2


def free_energy(deg, soc, kT):
    return -kT * np.log(2 * np.cosh(soc * np.cos(np.radians(deg)) / (2 * kT)))


def free_energy_sum(deg, soc, kT):
    return -kT * np.log(np.exp(-levels(deg, soc, BIG, BIG) / kT).sum())


# Rough model inputs, and a huge energy that isolates the doublet.
soc, exch, gap, cell = 0.050, 2.5, 1.0, 0.287e-9
BIG = 1e5
kB = const.k / const.e
areal = const.e / cell**2 * 1e3      # eV per cell to mJ/m2

# Angular momentum algebra, and its projection on the doublet.
assert np.allclose(L[0] @ L[1] - L[1] @ L[0], 1j * L[2])
assert np.allclose(sum(M @ M for M in L), 6 * np.eye(5))
assert np.allclose(L[:2, :2, :2], 0)
assert np.allclose(L[2, :2, :2], [[0, -1j], [1j, 0]])

# Main law; the leftover is of order soc^2/BIG, below 1e-7 eV.
for deg in (0, 25, 60, 85, 90, 120, 180):
    for phi in (0.0, 0.7):
        e = levels(deg, soc, BIG, BIG, phi=phi)
        assert abs(e[0] - first_order(deg, soc)) < 1e-7
        assert abs(e[1] + first_order(deg, soc)) < 1e-7

# One-sided slopes at the plane, for rigid and for finite exchange.
h = 1e-3
slopes = {}
for x in (BIG, exch):
    mid = levels(90, soc, BIG, x)[0]
    below = (mid - levels(90 - np.degrees(h), soc, BIG, x)[0]) / h
    above = (levels(90 + np.degrees(h), soc, BIG, x)[0] - mid) / h
    expected = soc / 2 * x / np.hypot(x, soc)
    assert abs(below / expected - 1) < 2e-3
    assert abs(above / expected + 1) < 2e-3
    slopes[x] = (below, above)

# The orbital moment stays full under tilt and reverses at the plane.
for deg in (10, 60, 89):
    assert abs(orbital_moment(deg, soc, BIG, BIG) + 1) < 1e-5
    assert abs(orbital_moment(180 - deg, soc, BIG, BIG) - 1) < 1e-5

# Finite exchange with the doublet alone.
for deg in (0, 40, 80, 90, 130):
    c = abs(np.cos(np.radians(deg)))
    formula = exch / 2 - np.sqrt(exch**2 + soc**2 + 2 * exch * soc * c) / 2
    assert abs(levels(deg, soc, BIG, exch)[0] - formula) < 1e-7

# Static splitting of the doublet.
for split in (0.01, 0.1, 0.5):
    assert abs(anisotropy(soc, BIG, BIG, split)
               - split_anisotropy(soc, split)) < 1e-7
    for deg in (30, 80):
        c = np.cos(np.radians(deg))
        assert abs(levels(deg, soc, BIG, BIG, split)[0]
                   + np.hypot(split, soc * c) / 2) < 1e-7

# Powers of soc: one electron, two electrons, split doublet.
p_one = power_of_soc(1e-4, gap, exch)
p_two = power_of_soc(1e-3, gap, exch, count=2)
p_split = power_of_soc(1e-3, BIG, BIG, split=0.1)
assert abs(p_one - 1) < 1e-3
assert abs(p_two - 2) < 0.02
assert abs(p_split - 2) < 0.01
# Six electrons: one minority electron above a full majority shell.
assert abs(anisotropy(1e-4, gap, exch, count=6) / 0.5e-4 - 1) < 0.01

# Temperature: explicit Boltzmann sum against the closed form.
for T in (4.0, 300.0):
    for deg in (0, 50, 85, 90):
        assert abs(free_energy_sum(deg, soc, kB * T)
                   - free_energy(deg, soc, kB * T)) < 1e-7
kT = kB * 300
drop = free_energy_sum(90, soc, kT) - free_energy_sum(85, soc, kT)
quadratic = soc**2 * np.cos(np.radians(85))**2 / (8 * kT)
assert abs(drop / quadratic - 1) < 0.01

# Other d orbitals: second-order splitting in the plane and corrected anisotropy.
gap_factor = 0.75 * (1 / gap - 1 / (gap + exch))
k_factor = -0.25 * (4 / gap - 5 / (gap + exch) + 1 / exch)
small = 1e-3
for phi in (0.0, np.pi / 4):
    e = levels(90, small, gap, exch, phi=phi)
    assert abs((e[1] - e[0]) / (gap_factor * small**2) - 1) < 0.01
second = (anisotropy(small, gap, exch) - small / 2) / small**2
assert abs(second / k_factor - 1) < 0.02
e90 = levels(90, soc, gap, exch)
g_num = e90[1] - e90[0]
e89 = levels(89, soc, gap, exch)
g89 = np.hypot(g_num, soc * np.cos(np.radians(89)))
assert abs((e89[1] - e89[0]) / g89 - 1) < 0.05
# The full-shell slope vanishes very close to the plane: the tip is round.
tiny = 1e-4
round_slope = (e90[0] - levels(90 - np.degrees(tiny), soc, gap, exch)[0]) / tiny
assert abs(round_slope) < 0.01 * soc / 2


def show(label, value, unit, digits=3):
    print(f"{label}: {round(float(value), digits) + 0.0:.{digits}f} {unit}")


K = anisotropy(soc, BIG, BIG)
show("spin-orbit energy xi (input)", soc * 1e3, "meV", 1)
show("exchange splitting X (input)", exch, "eV", 2)
show("gap D to other d levels (input)", gap, "eV", 2)
show("cell side (input)", cell * 1e9, "nm")
show("K, isolated doublet", K * 1e3, "meV/atom")
show("K, isolated doublet", K * areal, "mJ/m2", 2)
show("slope just below 90 deg", slopes[BIG][0] * 1e3, "meV/rad", 2)
show("slope just above 90 deg", slopes[BIG][1] * 1e3, "meV/rad", 2)
print("theta (deg), E isolated doublet (meV), E full d shell (meV):")
for deg in (0, 30, 60, 80, 85, 89, 90):
    a = round(levels(deg, soc, BIG, BIG)[0] * 1e3, 3) + 0.0
    b = levels(deg, soc, gap, exch)[0] * 1e3
    print(f"  {deg:3d} {a:9.3f} {b:9.3f}")
show("power of xi in K, one electron", p_one, "(no unit)", 4)
show("power of xi in K, two electrons", p_two, "(no unit)", 4)
show("power of xi in K, split doublet", p_split, "(no unit)", 4)
show("K full d shell, one electron", anisotropy(soc, gap, exch) * 1e3, "meV")
show("K second-order formula", (soc / 2 + k_factor * soc**2) * 1e3, "meV")
show("K full d shell, two electrons",
     anisotropy(soc, gap, exch, count=2) * 1e3, "meV")
show("K full d shell, six electrons",
     anisotropy(soc, gap, exch, count=6) * 1e3, "meV")
show("in-plane doublet splitting g, full shell", g_num * 1e3, "meV")
show("g second-order formula", gap_factor * soc**2 * 1e3, "meV")
show("rounding half-width, xi|cos|=g",
     np.degrees(np.arcsin(g_num / soc)), "deg", 2)
for deg in (80, 89):
    show(f"<Lz> at {deg} deg, isolated doublet",
         orbital_moment(deg, soc, BIG, BIG), "hbar")
    show(f"<Lz> at {deg} deg, full d shell",
         orbital_moment(deg, soc, gap, exch), "hbar")
for T in (4.0, 300.0):
    kT = kB * T
    show(f"kT at {T:.0f} K", kT * 1e3, "meV")
    show(f"free-energy anisotropy at {T:.0f} K",
         (free_energy(90, soc, kT) - free_energy(0, soc, kT)) * 1e3, "meV")
show("thermal rounding at 4 K, xi|cos|=2kT",
     np.degrees(np.arcsin(2 * kB * 4 / soc)), "deg", 2)
for split in (0.01, 0.1, 0.5):
    value = anisotropy(soc, BIG, BIG, split)
    show(f"K with doublet split by {split*1e3:.0f} meV", value * 1e3, "meV")
show("K with 500 meV splitting", value * areal, "mJ/m2", 2)
print("all tests passed")
```

Running it gives:

```
spin-orbit energy xi (input): 50.0 meV
exchange splitting X (input): 2.50 eV
gap D to other d levels (input): 1.00 eV
cell side (input): 0.287 nm
K, isolated doublet: 25.000 meV/atom
K, isolated doublet: 48.63 mJ/m2
slope just below 90 deg: 25.00 meV/rad
slope just above 90 deg: -25.00 meV/rad
theta (deg), E isolated doublet (meV), E full d shell (meV):
    0   -25.000   -26.064
   30   -21.651   -23.029
   60   -12.500   -14.511
   80    -4.341    -6.651
   85    -2.179    -4.561
   89    -0.436    -3.089
   90     0.000    -2.961
power of xi in K, one electron: 0.9998 (no unit)
power of xi in K, two electrons: 2.0005 (no unit)
power of xi in K, split doublet: 1.9999 (no unit)
K full d shell, one electron: 23.103 meV
K second-order formula: 23.143 meV
K full d shell, two electrons: -2.768 meV
K full d shell, six electrons: 21.139 meV
in-plane doublet splitting g, full shell: 1.360 meV
g second-order formula: 1.339 meV
rounding half-width, xi|cos|=g: 1.56 deg
<Lz> at 80 deg, isolated doublet: -1.000 hbar
<Lz> at 80 deg, full d shell: -0.988 hbar
<Lz> at 89 deg, isolated doublet: -1.000 hbar
<Lz> at 89 deg, full d shell: -0.542 hbar
kT at 4 K: 0.345 meV
free-energy anisotropy at 4 K: 24.761 meV
kT at 300 K: 25.852 meV
free-energy anisotropy at 300 K: 10.571 meV
thermal rounding at 4 K, xi|cos|=2kT: 0.79 deg
K with doublet split by 10 meV: 20.495 meV
K with doublet split by 100 meV: 5.902 meV
K with doublet split by 500 meV: 1.247 meV
K with 500 meV splitting: 2.43 mJ/m2
all tests passed
```
